# Negative-capacitance intervals of a sixth-order Landau film and their closing: a numerical check

```python
"""Negative capacitance of a sixth-order Landau film.

Energy density U(P) = a P^2/2 + b P^4/4 + g P^6/6, with b < 0 and g > 0.
Field E = dU/dP; displacement D = P + eps0 E.
Result under test: for 0 < a < a_close = 9 b^2/(20 g) the slope dE/dP is
negative in exactly two intervals, P_in < |P| < P_out, with
P^2 = Pc^2 (1 -+ sqrt(1 - a/a_close)) and Pc^2 = 3|b|/(10 g).
They vanish at a = a_close.

Working units: P in uC/cm2, E in MV/cm, length in nm, U in J/cm3.
Then a is in MV/cm per uC/cm2, which equals 1e10 m/F,
and 1 MV/cm times 1 nm is 0.1 V.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def energy(P, a, b, g):
    return a * P**2 / 2 + b * P**4 / 4 + g * P**6 / 6


def field(P, a, b, g):
    return a * P + b * P**3 + g * P**5


def closing_coefficient(b, g):
    return 9 * b**2 / (20 * g)


def interval_ends(a, b, g):
    center_sq = 3 * abs(b) / (10 * g)
    root = np.sqrt(1 - a / closing_coefficient(b, g))
    return np.sqrt(center_sq * (1 - root)), np.sqrt(center_sq * (1 + root))


def measured_curvature(P, a, b, g):
    """Second derivative of the energy by central differences."""
    h = 2e-3 * np.sqrt(abs(b) / g)
    return (energy(P + h, a, b, g) - 2 * energy(P, a, b, g)
            + energy(P - h, a, b, g)) / h**2


def minima(values):
    """Indices of the interior local minima of a sampled curve."""
    inner = values[1:-1]
    return np.where((inner < values[:-2]) & (inner < values[2:]))[0] + 1


# Example coefficients (round model values, zirconia-like regime)
a, b, g = 0.5, -3.3e-3, 7.0e-6
film_nm = 10.0
eps0 = sc.epsilon_0 * 1e10          # uC/cm2 per MV/cm
a_close = closing_coefficient(b, g)
P_center = np.sqrt(3 * abs(b) / (10 * g))
P_in, P_out = interval_ends(a, b, g)
depth = a_close - a

# Interval count, ends and width, from the energy alone
for bb, gg in [(b, g), (-1.0, 1.0), (-2.3, 0.7), (-0.4, 1.9)]:
    scale = np.sqrt(abs(bb) / gg)
    grid = np.linspace(-1.5, 1.5, 6002) * scale
    limit = closing_coefficient(bb, gg)
    for ratio, expected in [(-0.3, 1), (0.2, 2), (0.7, 2), (0.97, 2),
                            (1.03, 0), (1.5, 0)]:
        aa = ratio * limit
        negative = (measured_curvature(grid, aa, bb, gg) < 0).astype(int)
        assert np.sum(np.diff(negative) == 1) == expected
        if expected == 2:
            changes = np.where(np.diff(negative) != 0)[0]
            ends = [brentq(measured_curvature, grid[i], grid[i + 1],
                           args=(aa, bb, gg)) for i in changes]
            lo, hi = interval_ends(aa, bb, gg)
            assert np.allclose(ends, [-hi, -lo, lo, hi],
                               rtol=0, atol=1e-4 * scale)
            width = np.sqrt(3 * abs(bb) / (10 * gg)
                            * 2 * (1 - np.sqrt(ratio)))
            assert abs(ends[3] - ends[2] - width) < 2e-4 * scale

    def lowest_curvature(aa):
        found = minimize_scalar(measured_curvature, args=(aa, bb, gg),
                                bounds=(0.1 * scale, 1.2 * scale),
                                method="bounded")
        return found.fun
    numeric_limit = brentq(lowest_curvature, 0.1 * limit, 3 * limit)
    assert abs(numeric_limit / limit - 1) < 1e-4

# Lower thresholds: polar state lowest, and polar minimum present
a_equal = 3 * b**2 / (16 * g)
a_polar = b**2 / (4 * g)
full_grid = np.arange(-5000, 5001) * 0.005
assert energy(full_grid, 0.99 * a_equal, b, g).min() < -1e-4
assert energy(full_grid, 1.01 * a_equal, b, g).min() > -1e-12
assert len(minima(energy(full_grid, 0.99 * a_polar, b, g))) == 3
assert len(minima(energy(full_grid, 1.01 * a_polar, b, g))) == 1

# Jump fields from a downhill walk during a slow field sweep
E_up, E_down = field(P_in, a, b, g), field(P_out, a, b, g)
walk_grid = np.arange(0, 4401) * 0.005
walk_energy = energy(walk_grid, a, b, g)


def sweep(fields, start):
    index, jumps = start, []
    for E in fields:
        G = walk_energy - E * walk_grid
        before = index
        while index + 1 < len(G) and G[index + 1] < G[index]:
            index += 1
        while index > 0 and G[index - 1] < G[index]:
            index -= 1
        if abs(walk_grid[index] - walk_grid[before]) > 3:
            jumps.append(E)
    return jumps


rising = np.arange(0, 3.5, 0.005)
top = int(np.argmin(walk_energy - rising[-1] * walk_grid))
jump_up = sweep(rising, 0)
jump_down = sweep(rising[::-1], top)
# tolerance: field step plus grid discreteness
assert len(jump_up) == 1 and abs(jump_up[0] - E_up) < 0.02
assert len(jump_down) == 1 and abs(jump_down[0] - E_down) < 0.02

# Sign of the full capacitance dD/dE, with a background permittivity
background_limit = 1 / (eps0 * depth)
E_grid = field(walk_grid, a, b, g)
inside = (walk_grid > P_in) & (walk_grid < P_out)
center_index = int(np.argmin(abs(walk_grid - P_center)))


def capacitance_slope(background):
    D = walk_grid + eps0 * background * E_grid
    return np.gradient(D) / np.gradient(E_grid)


slope = capacitance_slope(1.0)
assert np.sum((slope < 0) != inside) <= 4      # grid points at the ends
assert capacitance_slope(0.95 * background_limit)[center_index] < 0
assert capacitance_slope(1.05 * background_limit)[center_index] > 0
C_center = 10 * (eps0 - 1 / depth) / film_nm   # uF/cm2
assert abs(10 * slope[center_index] / film_nm / C_center - 1) < 1e-3

# Series insulator: thickness that stabilizes every uniform state against
# uniform changes of P (splitting into domains is not covered)
eps_series = 9.0
d_min = eps_series * eps0 * film_nm * depth / (1 - eps0 * depth)


def voltage(P, d):
    """Applied voltage in MV/cm nm, from continuity of D."""
    E = field(P, a, b, g)
    return film_nm * E + d * (P + eps0 * E) / (eps0 * eps_series)


def enthalpy(P, V, d):
    """Electrical enthalpy per area at fixed voltage."""
    E = ((V - d * P / (eps0 * eps_series)) / (film_nm + d / eps_series))
    E_series = (V - film_nm * E) / d
    return (film_nm * (energy(P, a, b, g) - E * P - eps0 * E**2 / 2)
            - d * eps0 * eps_series * E_series**2 / 2)


for factor, number in [(1.02, 1), (0.98, 2)]:
    d = factor * d_min
    H = enthalpy(walk_grid, voltage(P_center, d), d)
    found = minima(H)
    assert len(found) == number
    monotone = np.all(np.diff(voltage(walk_grid, d)) > 0)
    assert monotone == (number == 1)
    if number == 1:
        assert abs(walk_grid[found[0]] - P_center) < 0.02

# Breakdown: field in the series layer at both interval ends
series_in = (P_in + eps0 * E_up) / (eps0 * eps_series)
series_out = (P_out + eps0 * E_down) / (eps0 * eps_series)
film_limit, series_limit = 4.0, 10.0           # rough, MV/cm
assert E_up < film_limit and series_in > series_limit

# Tunnelling: Fowler-Nordheim current through a triangular barrier
mass_ratio, barrier_film, barrier_series = 0.3, 1.5, 2.8   # rough
series_nm = 2.0


def tunnel_exponent(E_MV, barrier_eV):
    F, phi = E_MV * 1e8, barrier_eV * sc.e
    m = mass_ratio * sc.m_e
    return 4 * np.sqrt(2 * m) * phi**1.5 / (3 * sc.hbar * sc.e * F)


def tunnel_current(E_MV, barrier_eV):
    """Current density in A/cm2."""
    F, phi = E_MV * 1e8, barrier_eV * sc.e
    front = sc.e**3 * F**2 / (8 * np.pi * sc.h * phi * mass_ratio)
    return front * np.exp(-tunnel_exponent(E_MV, barrier_eV)) * 1e-4


for E_test, phi_test in [(E_up, barrier_film), (series_out, barrier_series)]:
    exit_nm = phi_test / (0.1 * E_test)

    def decay(x_nm):
        left = max(phi_test - 0.1 * E_test * x_nm, 0.0) * sc.e
        return 2 * np.sqrt(2 * mass_ratio * sc.m_e * left) / sc.hbar * 1e-9
    action = quad(decay, 0, exit_nm)[0]
    assert abs(action / tunnel_exponent(E_test, phi_test) - 1) < 1e-5
# the barrier is triangular only if the drop exceeds its height
assert 0.1 * E_up * film_nm > barrier_film
assert 0.1 * series_out * series_nm > barrier_series
J_film = tunnel_current(E_up, barrier_film)
J_series = tunnel_current(series_out, barrier_series)
time_film = P_in * 1e-6 / J_film
time_series = P_out * 1e-6 / J_series


# Barrier density for uniform switching, at the field where both minima
# are equal. Multiplied by a small volume it gives only an energy scale:
# a region inside the film also has depolarization and wall energy.
def states(E):
    roots = np.roots([g, 0, b, 0, a, -E])
    real = np.sort(roots[abs(roots.imag) < 1e-7].real)
    assert len(real) == 3
    return real


def imbalance(E):
    low, _, high = states(E)
    return (energy(high, a, b, g) - E * high
            - energy(low, a, b, g) + E * low)


E_equal = brentq(imbalance, E_down + 0.01, E_up - 0.01)
P_low, P_mid, P_high = states(E_equal)
assert P_in < P_mid < P_out and P_low < P_in and P_high > P_out
barrier = (energy(P_mid, a, b, g) - energy(P_low, a, b, g)
           - E_equal * (P_mid - P_low))
nucleus_nm, T_room = 3.0, 300.0
barrier_kT = barrier * 1e6 * (nucleus_nm * 1e-9)**3 / (sc.k * T_room)

# Temperature of use: slope da/dT = 1/(eps0 * Curie constant)
heating = 85.0
curie_limit = heating / (sc.epsilon_0 * depth * 1e10)

print(f"alpha = {a:.3f} MV/cm per uC/cm2 = {a*1e10:.2e} m/F")
print(f"beta = {b:.2e} MV/cm per (uC/cm2)^3")
print(f"gamma = {g:.2e} MV/cm per (uC/cm2)^5")
print(f"film thickness = {film_nm:.1f} nm")
print(f"closing alpha* = {a_close:.4f} MV/cm per uC/cm2")
print(f"closing alpha* = {a_close*1e10:.3e} m/F")
print(f"ratio t = alpha/alpha* = {a/a_close:.4f}")
print(f"sqrt(1-t) = {np.sqrt(1-a/a_close):.4f}")
print(f"P* = {P_center:.3f} uC/cm2")
print(f"P*^2 = {P_center**2:.2f} (uC/cm2)^2")
print(f"P_minus = {P_in:.3f} uC/cm2")
print(f"P_plus = {P_out:.3f} uC/cm2")
print(f"interval width = {P_out-P_in:.3f} uC/cm2")
print(f"Delta = alpha*-alpha = {depth:.4f} MV/cm per uC/cm2")
print(f"polar state lowest below alpha = {a_equal:.4f} (same unit)")
print(f"polar minimum exists below alpha = {a_polar:.4f} (same unit)")
print(f"upward jump field E(P_minus) = {E_up:.3f} MV/cm")
print(f"downward jump field E(P_plus) = {E_down:.3f} MV/cm")
print(f"jump fields from sweep = {jump_up[0]:.3f}, {jump_down[0]:.3f} MV/cm")
print(f"eps0*Delta = {eps0*depth:.4f} (no unit)")
print(f"background permittivity limit = {background_limit:.1f} (relative)")
print(f"relative permittivity at P=0 = {1+1/(eps0*a):.1f}")
print(f"relative permittivity at P* = {1-1/(eps0*depth):.1f}")
print(f"film capacitance at P* = {C_center:.2f} uF/cm2")
print(f"series layer permittivity = {eps_series:.1f} (relative, rough)")
print(f"least series thickness, uniform changes only = {d_min:.3f} nm")
print(f"series field at P_minus = {series_in:.1f} MV/cm")
print(f"series field at P_plus = {series_out:.1f} MV/cm")
print(f"rough breakdown, film = {film_limit:.0f} MV/cm")
print(f"rough breakdown, series layer = {series_limit:.0f} MV/cm")
print(f"tunnel mass = {mass_ratio:.1f} electron masses (rough)")
print(f"barrier, film = {barrier_film:.1f} eV (rough)")
print(f"barrier, series layer = {barrier_series:.1f} eV (rough)")
print(f"series thickness for tunnelling = {series_nm:.1f} nm")
print(f"film tunnel current at E(P_minus) = {J_film:.1e} A/cm2")
print(f"time to leak P_minus through film = {time_film:.1e} s")
print(f"series tunnel current at P_plus = {J_series:.1e} A/cm2")
print(f"time to leak P_plus through series at constant field = {time_series:.1e} s")
print(f"equal-energy field = {E_equal:.3f} MV/cm")
print(f"P of the two equal minima = {P_low:.2f}, {P_high:.2f} uC/cm2")
print(f"barrier density there = {barrier:.3f} J/cm3")
print(f"barrier density times {nucleus_nm:.0f} nm cube, no depolarization or wall energy = {barrier_kT:.1f} kT at {T_room:.0f} K")
print(f"temperature rise considered = {heating:.0f} K")
print(f"Curie constant that closes intervals = {curie_limit:.0f} K")
print("all assertions hold")
```

Printed output:

```
alpha = 0.500 MV/cm per uC/cm2 = 5.00e+09 m/F
beta = -3.30e-03 MV/cm per (uC/cm2)^3
gamma = 7.00e-06 MV/cm per (uC/cm2)^5
film thickness = 10.0 nm
closing alpha* = 0.7001 MV/cm per uC/cm2
closing alpha* = 7.001e+09 m/F
ratio t = alpha/alpha* = 0.7142
sqrt(1-t) = 0.5346
P* = 11.892 uC/cm2
P*^2 = 141.43 (uC/cm2)^2
P_minus = 8.113 uC/cm2
P_plus = 14.732 uC/cm2
interval width = 6.619 uC/cm2
Delta = alpha*-alpha = 0.2001 MV/cm per uC/cm2
polar state lowest below alpha = 0.2917 (same unit)
polar minimum exists below alpha = 0.3889 (same unit)
upward jump field E(P_minus) = 2.540 MV/cm
downward jump field E(P_plus) = 1.672 MV/cm
jump fields from sweep = 2.545, 1.670 MV/cm
eps0*Delta = 0.0177 (no unit)
background permittivity limit = 56.5 (relative)
relative permittivity at P=0 = 23.6
relative permittivity at P* = -55.5
film capacitance at P* = -4.91 uF/cm2
series layer permittivity = 9.0 (relative, rough)
least series thickness, uniform changes only = 1.623 nm
series field at P_minus = 10.5 MV/cm
series field at P_plus = 18.7 MV/cm
rough breakdown, film = 4 MV/cm
rough breakdown, series layer = 10 MV/cm
tunnel mass = 0.3 electron masses (rough)
barrier, film = 1.5 eV (rough)
barrier, series layer = 2.8 eV (rough)
series thickness for tunnelling = 2.0 nm
film tunnel current at E(P_minus) = 3.9e-05 A/cm2
time to leak P_minus through film = 2.1e-01 s
series tunnel current at P_plus = 5.4e+04 A/cm2
time to leak P_plus through series at constant field = 2.7e-10 s
equal-energy field = 2.146 MV/cm
P of the two equal minima = 5.14, 16.85 uC/cm2
barrier density there = 1.634 J/cm3
barrier density times 3 nm cube, no depolarization or wall energy = 10.7 kT at 300 K
temperature rise considered = 85 K
Curie constant that closes intervals = 4798 K
all assertions hold
```
